**Inverse-cube screening in an ideal two-dimensional electron layer**

For a charge at distance $d$ from the layer, the program tests the Thomas-Fermi result $u(r)\to(d+1/q_s)/(q_sr^3)$, where $u$ is the potential divided by $e/(4\pi\epsilon\epsilon_0)$, $\epsilon$ is the mean relative permittivity and $q_s$ is the screening wavevector. It asserts that the image-line integral agrees with direct Bessel quadrature and with a real-space self-consistency integral, and that it lies between the derived bounds. Finite-difference solutions across the dielectrics test the formulas for the open, gated, doubly grounded and finite-width layers. Further assertions cover the total induced charge, the thermal Lindhard response, the zero-temperature oscillation and the classical limit of exchange. For the InGaAs-like example at 300 K, the output gives 0.0060 mV at 100 nm, about 87,000 times the exponential estimate. It also estimates separate changes of the potential at 50 nm: about $+25\%$ for an 8 nm hard-wall well, $-24.5\%$ for first-order exchange in a zero-thickness layer, and $-28\%$ for band nonparabolicity. The last figure uses a zero-temperature factor and takes $0.05\,m_e$ as the band-edge mass.

## Verification by program

```python
"""
Result under test: a point charge e at distance d from an ideal 2D electron
layer has the in-plane Thomas-Fermi potential phi(r) = (C/e) u(r), with
  u(r) = int_0^inf exp(-qs h) (d+h) / (r^2+(d+h)^2)^(3/2) dh
       -> (d + 1/qs) / (qs r^3)   at large r, not an exponential.
C = e^2/(4 pi eps eps0), eps = mean relative permittivity of the two sides,
qs = 2 pi C dn/dmu = screening wavevector, n = sheet density.
a, b = shares of insulator and semiconductor in (eps_ox + eps_s).
t = distance to a gate in the insulator, W = distance to a back plane.
Lengths are in nm and energies in eV throughout.
"""
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import j0, k0, expit, ellipkm1

# ---------- inputs (rough typical values for an InGaAs-like channel) ----------
eps_ox, eps_s, mass, spin = 9.0, 13.0, 0.05, 2
density, temperature, d = 0.02, 300.0, 2.0      # nm^-2, K, nm
t_far, t_near, W_near = 300.0, 5.0, 20.0        # nm
well, barrier, gap = 8.0, 0.5, 0.74             # nm, eV, eV

eps = (eps_ox + eps_s) / 2
a, b = eps_ox / (2 * eps), eps_s / (2 * eps)
kT = sc.k * temperature / sc.e
C = sc.e / (4 * np.pi * eps * sc.epsilon_0) * 1e9
hb = sc.hbar**2 / (2 * mass * sc.m_e) / sc.e * 1e18   # hbar^2/(2m), eV nm^2
D0 = spin / (4 * np.pi * hb)
mu = kT * np.log(np.expm1(density / (D0 * kT)))
occ0 = expit(mu / kT)
qs0 = 2 * np.pi * C * D0
qs = qs0 * occ0
kF = np.sqrt(4 * np.pi * density / spin)
Q = 2 * kF


def panels(edges, order):
    """Composite Gauss-Legendre nodes and weights."""
    x, w = np.polynomial.legendre.leggauss(order)
    half = np.diff(edges) / 2
    mid = (edges[1:] + edges[:-1]) / 2
    return ((mid[:, None] + half[:, None] * x).ravel(),
            (half[:, None] * w).ravel())


def u(r, k=qs, depth=d):
    """Image-line formula for the reduced potential, in 1/nm."""
    h, w = panels(np.linspace(0, 45 / k, 61), 10)
    z = depth + h
    r = np.asarray(r, float)
    val = (w * np.exp(-k * h) * z / (r[..., None]**2 + z**2)**1.5).sum(-1)
    return float(val) if val.ndim == 0 else val


q_edges = np.unique(np.concatenate([
    np.linspace(0, 1, 201), np.linspace(1, 20, 381),
    [Q], Q + 0.004 * 0.25**np.arange(8)]))
q, wq = panels(q_edges, 20)


def hankel(spectrum, r):
    """Direct quadrature of int q J0(q r) spectrum(q) dq."""
    return float(np.sum(wq * q * j0(q * r) * spectrum))


# ---------- three-dimensional screened potential ----------
R_, K_ = sp.symbols("r kappa", positive=True)
Y_ = sp.exp(-K_ * R_) / R_
assert sp.simplify(sp.diff(R_ * Y_, R_, 2) / R_ - K_**2 * Y_) == 0

# ---------- compressibility from the definition of the density ----------
def sheet_density(m):
    return quad(lambda e: D0 * expit((m - e) / kT), 0, 2.0,
                points=[max(m, 0.01)], epsabs=1e-13, epsrel=1e-12)[0]


step = 1e-3
assert abs(sheet_density(mu) / density - 1) < 1e-8
slope_n = (sheet_density(mu + step) - sheet_density(mu - step)) / (2 * step)
assert abs(slope_n / (D0 * occ0) - 1) < 1e-3   # finite-difference error

# ---------- image-line formula against direct Bessel quadrature ----------
spec_tf = np.exp(-q * d) / (q + qs)
for r in (5.0, 20.0, 50.0, 100.0):
    assert abs(hankel(spec_tf, r) / u(r) - 1) < 1e-7

# ---------- self-consistency in real space: Coulomb + local response ----------
def induced(r):
    def ring(s):
        kern = 4 * ellipkm1(((r - s) / (r + s))**2) / (r + s)
        return s * u(s) * kern
    parts = [(0, r), (r, 2 * r), (2 * r, np.inf)]
    total = sum(quad(ring, lo, hi, epsabs=1e-11, epsrel=1e-9, limit=200)[0]
                for lo, hi in parts)
    return -qs / (2 * np.pi) * total


for r in (20.0, 50.0):
    assert abs((1 / np.hypot(r, d) + induced(r)) / u(r) - 1) < 1e-4

# ---------- two-sided bracket and limiting exponent ----------
A = (d + 1 / qs) / qs
B = 9 / qs * (1 / qs**3 + d / qs**2 + d**2 / (2 * qs) + d**3 / 6)
B_quad = 1.5 * quad(lambda h: np.exp(-qs * h) * (d + h)**3, 0, np.inf)[0]
assert abs(B_quad / B - 1) < 1e-7
for r in (10.0, 30.0, 100.0, 400.0):
    assert A / r**3 - B / r**5 < u(r) < A / r**3


def local_slope(r):
    return np.log(u(r * 1.001) / u(r / 1.001)) / (2 * np.log(1.001))


assert abs(local_slope(5000.0) + 3) < 1e-3

# ---------- induced charge ----------
def fraction_beyond(R):
    h, w = panels(np.linspace(0, 45 / qs, 61), 10)
    return float(np.sum(w * qs * np.exp(-qs * h) * (d + h)
                        / np.hypot(R, d + h)))


outer = qs * quad(lambda r: r * u(r), 50, np.inf, epsrel=1e-9)[0]
inner = qs * quad(lambda r: r * u(r), 0, 50, epsrel=1e-9)[0]
assert abs(inner + outer - 1) < 1e-6
assert abs(outer / fraction_beyond(50.0) - 1) < 1e-6
assert abs(fraction_beyond(2000.0) * 2000 / (d + 1 / qs) - 1) < 1e-3

# ---------- layered electrostatics: formulas and finite differences ----------
def source_factor(k, t):
    return (np.exp(-k * d) * -np.expm1(-2 * k * (t - d))
            / -np.expm1(-2 * k * t))


def gated(k, t, W=None):
    back = b * k if W is None else b * k / np.tanh(k * W)
    return source_factor(k, t) / (a * k / np.tanh(k * t) + back + qs)


zw, ww = panels(np.array([0.0, well]), 24)
gw = ww * 2 / well * np.sin(np.pi * zw / well)**2


def thick(k):
    """Mean potential in a hard-wall well beginning at the interface."""
    k = np.atleast_1d(k)
    P = np.exp(-k[:, None] * zw) @ gw
    sep = np.abs(zw[:, None] - zw).ravel()
    pair = np.exp(-k[:, None] * sep) @ np.outer(gw, gw).ravel()
    form = (pair + (b - a) * P**2) / (2 * b)
    return np.exp(-k * d) * P / (k + qs * form)


def layer_mean(k, t, W, spread):
    """Finite-volume solution along z between grounded planes."""
    h = 0.05
    z = h * np.arange(round(-t / h) + 1, round(W / h))
    right = np.where(z + h / 2 < 0, a, b)
    left = np.where(z - h / 2 < 0, a, b)
    band = np.zeros((3, z.size))
    band[1] = (right + left) * (1 / h + k**2 * h / 2)
    band[0, 1:] = -right[:-1] / h
    band[2, :-1] = -left[1:] / h
    src = np.zeros(z.size)
    src[np.argmin(abs(z + d))] = 1
    if spread:
        g = np.where((z > 0) & (z < well),
                     2 * h / well * np.sin(np.pi * z / well)**2, 0)
    else:
        g = np.zeros(z.size)
        g[np.argmin(abs(z))] = 1
    sol = solve_banded((1, 1), band, np.column_stack([src, g]))
    return g @ sol[:, 0] / (1 + qs * (g @ sol[:, 1]))


for k in (0.1, 0.4):
    ideal = np.exp(-k * d) / (k + qs)
    assert abs(layer_mean(k, 150, 150, False) / ideal - 1) < 1e-3
    assert abs(layer_mean(k, t_near, W_near, False)
               / gated(k, t_near, W_near) - 1) < 1e-3
    assert abs(layer_mean(k, t_near, 150, False)
               / gated(k, t_near) - 1) < 1e-3
    assert abs(layer_mean(k, 150, 150, True) / thick(k)[0] - 1) < 4e-3

# ---------- one near gate keeps the power law; two planes remove it ----------
A_gate = b * (1 - d / t_near) / (qs + a / t_near)**2
spec_gate = gated(q, t_near)
assert abs(hankel(spec_gate, 400.0) * 400**3 / A_gate - 1) < 0.01
rate = brentq(lambda k: a * k / np.tan(k * t_near)
              + b * k / np.tan(k * W_near) + qs,
              1e-6, np.pi / W_near * (1 - 1e-9))
spec_box = gated(q, t_near, W_near)
box_ratio = hankel(spec_box, 90.0) / hankel(spec_box, 60.0)
assert abs(box_ratio / (k0(90 * rate) / k0(60 * rate)) - 1) < 2e-3

# ---------- nonlocal (Lindhard) response at the working temperature ----------
def chi(k):
    """Static response divided by D0, at temperature T."""
    k = np.atleast_1d(k)
    Eq = hb * k**2 / 4
    low = np.sqrt(np.maximum(0, 1 - (mu + 36 * kT) / Eq))
    x, w = panels(np.array([0.0, 1.0]), 80)
    s = low[:, None] + (1 - low[:, None]) * x
    return (1 - low) * (expit((mu - Eq[:, None] * (1 - s**2)) / kT) @ w)


grid = 0.01 * (np.arange(-200, 200) + 0.5)
kx, ky = np.meshgrid(grid, grid)
for k in (0.3, 1.0):
    f_minus = expit((mu - hb * ((kx - k / 2)**2 + ky**2)) / kT)
    f_plus = expit((mu - hb * ((kx + k / 2)**2 + ky**2)) / kT)
    brute = np.sum((f_minus - f_plus) / (2 * hb * kx * k)) * 0.01**2
    brute *= spin / (4 * np.pi**2) / D0
    assert abs(brute / chi(k)[0] - 1) < 1e-5
spec_rpa = np.exp(-q * d) / (q + qs0 * chi(q))
assert abs(hankel(spec_rpa, 400.0) / u(400.0) - 1) < 5e-3

# ---------- zero-temperature oscillation from the sharp Fermi edge ----------
chi_cold = 1 - np.sqrt(np.maximum(0, 1 - (Q / q)**2))
spec_osc = np.exp(-q * d) * (1 / (q + qs0 * chi_cold) - 1 / (q + qs0))
F_amp = qs0 * np.exp(-Q * d) / (Q + qs0)**2
for r in np.linspace(300, 400, 12):
    predicted = -F_amp * np.sin(Q * r) / r**2
    assert abs(hankel(spec_osc, r) - predicted) < 0.08 * F_amp / r**2
A_cold = (d + 1 / qs0) / qs0
r_cross = A_cold / F_amp

# ---------- exchange correction to the inverse compressibility ----------
def exchange_energy(n, theta):
    """First-order exchange free energy per area at thermal energy theta."""
    m = theta * np.log(np.expm1(n / (D0 * theta)))
    lam = np.sqrt(4 * np.pi * hb / theta)
    k, wk = panels(np.array([0, np.sqrt((max(m, 0) + 36 * theta) / hb)]), 300)
    r, wr = panels(np.array([0, 5 * lam]), 300)
    rho = j0(np.outer(r, k)) @ (wk * k * expit((m - hb * k**2) / theta))
    rho /= 2 * np.pi
    return -spin / 2 * C * 2 * np.pi * np.sum(wr * rho**2)


def exchange_slope(n, theta):
    s = 0.05 * n
    return (exchange_energy(n + s, theta) - 2 * exchange_energy(n, theta)
            + exchange_energy(n - s, theta)) / s**2


hot = 20.0
lam_hot = np.sqrt(4 * np.pi * hb / hot)
classical = -np.pi / spin * C * lam_hot / np.sqrt(2)
assert abs(exchange_slope(density, hot) / classical - 1) < 0.02
x_ratio = exchange_slope(density, kT) * D0 * occ0
qs_x = qs / (1 + x_ratio)
qs_np = qs * np.sqrt(1 + 4 * density / (D0 * gap))

# ---------- upper subband in a well with one hard and one finite wall ----------
z0 = well * np.sqrt(barrier / hb)
levels = []
for lo, hi in ((np.pi / 2, np.pi), (1.5 * np.pi, min(2 * np.pi, z0))):
    root = brentq(lambda z: z * np.cos(z)
                  + np.sqrt(max(z0**2 - z**2, 0)) * np.sin(z), lo, hi)
    levels.append(hb * (root / well)**2)
spacing = levels[1] - levels[0]
upper = D0 * kT * np.log1p(np.exp((mu - spacing) / kT)) / density


def percent(new, old):
    return 100 * (new / old - 1)


# ---------- printed numbers ----------
print(f"permittivities: insulator {eps_ox:.1f}, semicond. {eps_s:.1f}")
print(f"mean permittivity {eps:.1f}; mass {mass:.3f} m_e")
print(f"sheet density {density*1e14:.1e} cm^-2; T {temperature:.0f} K")
print(f"charge depth d {d:.1f} nm; spin degeneracy {spin}")
print(f"C = e^2/(4 pi eps eps0): {C:.4f} eV nm")
print(f"kT {kT*1e3:.2f} meV; chemical potential {mu*1e3:.1f} meV")
print(f"D0 {D0*1e14:.3e} cm^-2 eV^-1; thermal factor {occ0:.4f}")
print(f"qs at T=0 {qs0:.4f} nm^-1; at 300 K {qs:.4f} nm^-1")
print(f"1/qs at 300 K {1/qs:.2f} nm; d+1/qs {d+1/qs:.2f} nm")
print(f"tail coefficient A {A:.2f} nm^2; B {B:.0f} nm^4")
print("r nm | phi mV | A/r^3 law mV | exp(-qs r)/r mV | bare mV | slope")
for r in (10.0, 20.0, 50.0, 100.0, 200.0):
    mv = 1e3 * C
    print(f"{r:.0f} | {mv*u(r):.4g} | {mv*A/r**3:.4g} | "
          f"{mv*np.exp(-qs*r)/r:.3g} | {mv/np.hypot(r, d):.4g} | "
          f"{local_slope(r):.3f}")
for r in (50.0, 100.0):
    print(f"phi / mistaken exponential at {r:.0f} nm: "
          f"{u(r)*r*np.exp(qs*r):.3g}")
r10 = brentq(lambda r: u(r) * r**3 / A - 0.9, 5, 500)
print(f"inverse-cube law within 10% beyond {r10:.0f} nm")
for R in (50.0, 100.0):
    print(f"screening charge beyond {R:.0f} nm: "
          f"{100*fraction_beyond(R):.2f} %; estimate "
          f"{100*(d+1/qs)/R:.2f} %")
print(f"gate at {t_near:.0f} nm, open substrate: coeff. {A_gate:.2f} nm^2")
print(f"with back plane at {W_near:.0f} nm: decay length {1/rate:.2f} nm")
print(f"phi(90 nm)/phi(60 nm) between two planes: {box_ratio:.3e}")
print(f"k_F {kF:.4f} nm^-1; T=0 oscillation coeff. {F_amp:.4f} nm")
print(f"T=0 oscillation equals inverse-cube tail at {r_cross:.0f} nm")
print("Neglected effects (change of phi, or as labelled):")
spec_far, spec_thick = gated(q, t_far), thick(q)
for r in (50.0, 100.0):
    print(f"gate at {t_far:.0f} nm, r={r:.0f} nm: "
          f"{percent(hankel(spec_far, r), u(r)):.2f} %")
    print(f"well width {well:.0f} nm, r={r:.0f} nm: "
          f"{percent(hankel(spec_thick, r), u(r)):.1f} %")
    print(f"nonlocal response 300 K, r={r:.0f} nm: "
          f"{percent(hankel(spec_rpa, r), u(r)):.3f} %")
print(f"exchange / kinetic inverse compressibility: {x_ratio:.3f}")
print(f"exchange, r=50 nm: {percent(u(50.0, qs_x), u(50.0)):.1f} %")
print(f"nonparabolic mass (gap {gap:.2f} eV), r=50 nm: "
      f"{percent(u(50.0, qs_np), u(50.0)):.1f} %")
print(f"potential at r=0: {1e3*C*u(0.0):.1f} mV")
occ_center = expit((mu + C * u(0.0)) / kT)
print(f"compressibility change at r=0: {percent(occ_center, occ0):.2f} %")
print(f"subband spacing (barrier {barrier:.1f} eV): {spacing*1e3:.0f} meV")
print(f"upper-subband share of density: {100*upper:.3f} %")
field = density * 1e18 * sc.e / (eps_ox * sc.epsilon_0)
print(f"oxide field {field*1e-8:.3f} MV/cm; drop over "
      f"{t_far:.0f} nm {field*t_far*1e-9:.1f} V")
print("OK")
```

Printed output:

```
permittivities: insulator 9.0, semicond. 13.0
mean permittivity 11.0; mass 0.050 m_e
sheet density 2.0e+12 cm^-2; T 300 K
charge depth d 2.0 nm; spin degeneracy 2
C = e^2/(4 pi eps eps0): 0.1309 eV nm
kT 25.85 meV; chemical potential 95.1 meV
D0 2.089e+13 cm^-2 eV^-1; thermal factor 0.9754
qs at T=0 0.1718 nm^-1; at 300 K 0.1676 nm^-1
1/qs at 300 K 5.97 nm; d+1/qs 7.97 nm
tail coefficient A 47.55 nm^2; B 15955 nm^4
r nm | phi mV | A/r^3 law mV | exp(-qs r)/r mV | bare mV | slope
10 | 2.392 | 6.225 | 2.45 | 12.84 | -2.032
20 | 0.5052 | 0.7781 | 0.229 | 6.513 | -2.441
50 | 0.04464 | 0.0498 | 0.000602 | 2.616 | -2.815
100 | 0.006032 | 0.006225 | 6.92e-08 | 1.309 | -2.941
200 | 0.0007717 | 0.0007781 | 1.83e-15 | 0.6545 | -2.984
phi / mistaken exponential at 50 nm: 74.2
phi / mistaken exponential at 100 nm: 8.72e+04
inverse-cube law within 10% beyond 51 nm
screening charge beyond 50 nm: 15.33 %; estimate 15.94 %
screening charge beyond 100 nm: 7.88 %; estimate 7.97 %
gate at 5 nm, open substrate: coeff. 5.70 nm^2
with back plane at 20 nm: decay length 7.13 nm
phi(90 nm)/phi(60 nm) between two planes: 1.223e-02
k_F 0.3545 nm^-1; T=0 oscillation coeff. 0.0536 nm
T=0 oscillation equals inverse-cube tail at 849 nm
Neglected effects (change of phi, or as labelled):
gate at 300 nm, r=50 nm: -0.16 %
well width 8 nm, r=50 nm: 24.9 %
nonlocal response 300 K, r=50 nm: -0.049 %
gate at 300 nm, r=100 nm: -1.14 %
well width 8 nm, r=100 nm: 19.8 %
nonlocal response 300 K, r=100 nm: -0.016 %
exchange / kinetic inverse compressibility: -0.163
exchange, r=50 nm: -24.5 %
nonparabolic mass (gap 0.74 eV), r=50 nm: -28.0 %
potential at r=0: 40.2 mV
compressibility change at r=0: 1.98 %
subband spacing (barrier 0.5 eV): 250 meV
upper-subband share of density: 0.069 %
oxide field 0.402 MV/cm; drop over 300 nm 12.1 V
OK
```
